# Why a Two-Nanometre Gold Film on Silicon Lacks Gold's Critical Edge: a numerical check

```python
"""
Result under test: X-rays at a grazing angle between the critical angles of
silicon and gold tunnel through a thin gold film into silicon with probability
  T = 4 q p / [(q+p)^2 + Uf (Uf-Us) sinh(kappa d)^2 / kappa^2]   (no absorption)
and the reflectivity of a finite film is smooth at the gold critical angle.
Symbols: k vacuum wave number, theta grazing angle, q = k sin(theta),
U = 4 pi r_e n_e (n_e effective electron density), Uf film, Us substrate,
p = sqrt(q^2-Us), kappa = sqrt(Uf-q^2), d film thickness.
With absorption U = 2 k^2 (delta - i beta). Lengths in nm, angles in degrees.
Material data are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import erf

energy_keV = 8.05
k = energy_keV * 1e3 * const.e / (const.hbar * const.c) * 1e-9
r_e = const.physical_constants["classical electron radius"][0] * 1e9
d_film = 2.0
beta_au, beta_si = 5e-6, 2e-7
rho_au, mass_au, electrons_au = 19.3, 197.0, 75.0
rho_si, mass_si, electrons_si = 2.33, 28.1, 14.0


def scattering_U(density, molar_mass, electrons):
    """4 pi r_e n_e in nm^-2, from density in g/cm^3 and mass in g/mol."""
    n_e = density * const.N_A / molar_mass * electrons * 1e-21
    return 4 * np.pi * r_e * n_e


U_au = scattering_U(rho_au, mass_au, electrons_au)
U_si = scattering_U(rho_si, mass_si, electrons_si)
U_oxide = scattering_U(2.2, 60.1, 30.0)
U_au_abs = U_au - 2j * k**2 * beta_au
U_si_abs = U_si - 2j * k**2 * beta_si


def q_of(theta):
    return k * np.sin(np.radians(theta))


def critical_angle(U):
    return np.degrees(np.arcsin(np.sqrt(U) / k))


th_si, th_au = critical_angle(U_si), critical_angle(U_au)
th_mid = 0.5 * (th_si + th_au)


def tunnel_T(theta, d):
    """Closed formula for the lossless film between the critical angles."""
    q = q_of(theta)
    p = np.sqrt(q * q - U_si)
    kappa = np.sqrt(U_au - q * q)
    barrier = U_au * (U_au - U_si) * (np.sinh(kappa * d) / kappa)**2
    return 4 * q * p / ((q + p)**2 + barrier)


def film_rt(theta, d, Uf, Us):
    """Closed amplitudes r and t; complex U allowed."""
    q = q_of(theta)
    p = np.sqrt(q * q - Us + 0j)
    kappa = np.sqrt(Uf - q * q + 1e-20 + 0j)  # tiny offset avoids 0/0
    C, S = np.cosh(kappa * d), np.sinh(kappa * d) / kappa
    den = (q + p) * C + 1j * (kappa**2 - q * p) * S
    r = ((q - p) * C - 1j * (kappa**2 + q * p) * S) / den
    return r, 2 * q / den


def film_R(theta, d, Uf, Us):
    return np.abs(film_rt(theta, d, Uf, Us)[0])**2


def ode_RT(theta, layers, Us):
    """R and T by integrating E'' = (U(z)-q^2) E upward from the substrate.
    layers: (thickness, U) from top to bottom, U a number or a function."""
    q = q_of(theta)
    p = np.sqrt(complex(q * q - Us))
    y = np.array([1.0 + 0j, 1j * p])
    for thickness, U in reversed(layers):
        U_at = U if callable(U) else (lambda z, value=U: value)
        sol = solve_ivp(
            lambda z, v: np.array([v[1], (U_at(z) - q * q) * v[0]]),
            (thickness, 0.0), y, method="DOP853", rtol=1e-11, atol=1e-13)
        assert sol.success
        y = sol.y[:, -1]
    incoming = 0.5 * (y[0] + y[1] / (1j * q))
    reflected = 0.5 * (y[0] - y[1] / (1j * q))
    return abs(reflected / incoming)**2, p.real / q / abs(incoming)**2


# Tunnelling formula and complex amplitudes against the wave equation
for d in (2.0, 10.0):
    for f in (0.05, 0.3, 0.6, 0.95):
        th = th_si + f * (th_au - th_si)
        R_num, T_num = ode_RT(th, [(d, U_au)], U_si)
        assert abs(T_num - tunnel_T(th, d)) < 1e-7
        assert abs(R_num + T_num - 1) < 1e-7
for th in (0.8 * th_si, th_mid, th_au, 1.5 * th_au):
    R_num, _ = ode_RT(th, [(d_film, U_au_abs)], U_si_abs)
    assert abs(R_num - film_R(th, d_film, U_au_abs, U_si_abs)) < 1e-7

# Below the silicon edge nothing can be carried away without absorption
R_below, T_below = ode_RT(0.9 * th_si, [(d_film, U_au)], U_si)
assert abs(R_below - 1) < 1e-8 and T_below == 0
# Control: a gold substrate stops the tunnelling
R_control, T_control = ode_RT(th_mid, [(d_film, U_au)], U_au)
assert abs(R_control - 1) < 1e-8 and T_control == 0


# Thick-barrier limit
def thick_T(theta, d):
    q = q_of(theta)
    p, kappa = np.sqrt(q * q - U_si), np.sqrt(U_au - q * q)
    return (16 * q * p * kappa**2 * np.exp(-2 * kappa * d)
            / (U_au * (U_au - U_si)))


T_thick_num = ode_RT(th_mid, [(20.0, U_au)], U_si)[1]
assert abs(thick_T(th_mid, 20.0) / T_thick_num - 1) < 1e-3


# How the loss of reflectivity starts just above an edge: power of (theta-edge)
def edge_power(edge, Us):
    h = 1e-5
    R0, R1, R2 = [ode_RT(edge * (1 + s), [(d_film, U_au)], Us)[0]
                  for s in (0.0, h / 4, h)]
    return np.log((R0 - R2) / (R0 - R1)) / np.log(4)


power_film_au = edge_power(th_au, U_si)
power_bulk_au = edge_power(th_au, U_au)
power_film_si = edge_power(th_si, U_si)
assert abs(power_film_au - 1) < 0.02
assert abs(power_bulk_au - 0.5) < 0.02
assert abs(power_film_si - 0.5) < 0.02

# Flux balance with absorption: absorbed part from the field inside the film
r_mid, t_mid = film_rt(th_mid, d_film, U_au_abs, U_si_abs)
q_mid = q_of(th_mid)
p_mid = np.sqrt(q_mid**2 - U_si_abs)
kap_mid = np.sqrt(U_au_abs - q_mid**2)


def intensity(z):
    s = d_film - z
    return abs(t_mid * (np.cosh(kap_mid * s)
                        - 1j * p_mid * np.sinh(kap_mid * s) / kap_mid))**2


A_mid = 2 * k**2 * beta_au / q_mid * quad(intensity, 0, d_film)[0]
R_mid, T_mid = abs(r_mid)**2, p_mid.real / q_mid * abs(t_mid)**2
assert abs(R_mid + T_mid + A_mid - 1) < 1e-9

# Angle at which a lossless film drops out by interference
th_fringe = np.degrees(np.arcsin(np.sqrt(U_au + (np.pi / d_film)**2) / k))
R_fringe = ode_RT(th_fringe, [(d_film, U_au)], U_si)[0]
R_bare_fringe = ode_RT(th_fringe, [], U_si)[0]
assert abs(R_fringe / R_bare_fringe - 1) < 1e-3


# Neglected effects, each compared with the absorbing ideal film
def R_ideal(th):
    return film_R(th, d_film, U_au_abs, U_si_abs)


def R_lossless(th):
    return film_R(th, d_film, U_au, U_si)


sigma_rough, oxide_nm, divergence = 0.5, 1.5, 0.02


def R_rough(th):
    margin = 5 * sigma_rough

    def step(x):
        return 0.5 * (1 + erf(x / (np.sqrt(2) * sigma_rough)))

    def profile(z):
        top, bottom = step(z - margin), step(z - margin - d_film)
        return U_au_abs * (top - bottom) + U_si_abs * bottom
    return ode_RT(th, [(d_film + 2 * margin, profile)], U_si_abs)[0]


def R_oxide(th):
    return ode_RT(th, [(d_film, U_au_abs), (oxide_nm, U_oxide)], U_si_abs)[0]


def R_islands(th):
    return film_R(th, 2 * d_film, U_au_abs / 2, U_si_abs)


def R_divergent(th):
    width = divergence / np.sqrt(8 * np.log(2))
    offset = np.linspace(-4, 4, 401)
    weight = np.exp(-offset**2 / 2)
    return np.sum(weight * R_ideal(th + width * offset)) / np.sum(weight)


def R_p_polarised(th):
    q = q_of(th)
    eps = [1.0, 1 - U_au_abs / k**2, 1 - U_si_abs / k**2]
    kz = [q, np.sqrt(q * q - U_au_abs), np.sqrt(q * q - U_si_abs)]
    g = [a / b for a, b in zip(kz, eps)]
    r01, r12 = (g[0] - g[1]) / (g[0] + g[1]), (g[1] - g[2]) / (g[1] + g[2])
    phase = np.exp(2j * kz[1] * d_film)
    return abs((r01 + r12 * phase) / (1 + r01 * r12 * phase))**2


def edge_fall(R_function):
    return R_function(0.9 * th_au) - R_function(1.1 * th_au)


def R_bulk_gold(th):
    return film_R(th, 0.0, U_au_abs, U_au_abs)


variants = [("no absorption", R_lossless),
            (f"roughness {sigma_rough} nm", R_rough),
            (f"native oxide {oxide_nm} nm", R_oxide),
            ("small islands, half coverage, 4 nm", R_islands),
            (f"divergence {divergence} deg FWHM", R_divergent),
            ("p polarisation", R_p_polarised)]
inner_angles = th_si + (th_au - th_si) * np.arange(1, 10) / 10
fall_bulk = edge_fall(R_bulk_gold)
effects = []
for name, R_function in variants:
    change = max(abs(R_function(th) - R_ideal(th)) for th in inner_angles)
    fall = edge_fall(R_function)
    assert fall < fall_bulk / 3
    effects.append((name, change, fall))
assert edge_fall(R_ideal) < fall_bulk / 3


def half_angle(R_function, low, high):
    return brentq(lambda th: R_function(th) - 0.5, low, high)


print(f"photon energy {energy_keV} keV, wave number {k:.3f} nm^-1")
print(f"Au input: {rho_au} g/cm3, {mass_au} g/mol, {electrons_au} el/atom")
print(f"Si input: {rho_si} g/cm3, {mass_si} g/mol, {electrons_si} el/atom")
print(f"beta (no unit): Au {beta_au:.1e}, Si {beta_si:.1e}")
print(f"delta (no unit): Au {U_au/(2*k*k):.3e}, Si {U_si/(2*k*k):.3e}")
print(f"U: Au {U_au:.5f}, Si {U_si:.5f} nm^-2")
print(f"critical angles: Si {th_si:.4f}, Au {th_au:.4f} deg")
print(f"film thickness {d_film} nm; midway angle {th_mid:.4f} deg")
q0 = q_of(th_mid)
p0, kap0 = np.sqrt(q0**2 - U_si), np.sqrt(U_au - q0**2)
print(f"midway q {q0:.4f}, p {p0:.4f}, kappa {kap0:.4f} nm^-1")
print(f"midway amplitude decay length 1/kappa {1/kap0:.3f} nm")
print(f"midway (q+p)^2 {(q0+p0)**2:.4f} nm^-2, 4qp {4*q0*p0:.4f} nm^-2")
bar0 = U_au * (U_au - U_si) * (np.sinh(kap0 * d_film) / kap0)**2
print(f"midway barrier term {bar0:.4f} nm^-2")
print(f"midway T: full {tunnel_T(th_mid, d_film):.4f}, "
      f"thick-barrier formula {thick_T(th_mid, d_film):.4f}")
print("theta/deg, kappa*d, T, R lossless; R absorbing; R bare Si; R thick Au")
for f in (0.1, 0.25, 0.5, 0.75, 1.0):
    th = th_si + f * (th_au - th_si)
    kd = np.sqrt(max(U_au - q_of(th)**2, 0)) * d_film
    print(f" {th:.4f} {kd:.3f} {1-R_lossless(th):.4f} {R_lossless(th):.4f}"
          f" {R_ideal(th):.4f} {film_R(th, 0.0, U_si, U_si):.4f}"
          f" {R_bulk_gold(th):.4f}")
print(f"midway with absorption: R {R_mid:.4f}, T {T_mid:.4f}, A {A_mid:.4f}")
print(f"R of absorbing film at Si critical angle {R_ideal(th_si):.4f}")
print("angle where R = 1/2, deg:")
print(f" bare Si {half_angle(lambda x: film_R(x,0.,U_si,U_si),th_si,th_au):.4f}")
print(f" film lossless {half_angle(R_lossless, th_si, th_au):.4f}")
print(f" film absorbing {half_angle(R_ideal, 0.9*th_si, th_au):.4f}")
print(f" thick Au absorbing {half_angle(R_bulk_gold,.5*th_au,1.2*th_au):.4f}")
print("power of (theta-edge) in the initial fall of R, lossless:")
print(f" film at Au edge {power_film_au:.3f}, thick Au {power_bulk_au:.3f}, "
      f"film at Si edge {power_film_si:.3f}")
print("d/nm, midway T lossless, fall of R from 0.9 to 1.1 Au angle (absorbing)")
for d in (2.0, 5.0, 10.0, 20.0, 50.0):
    fall = edge_fall(lambda x: film_R(x, d, U_au_abs, U_si_abs))
    print(f" {d:.0f} {tunnel_T(th_mid, d):.3e} {fall:.4f}")
print(f" unbounded gold: fall {fall_bulk:.4f}")
print(f"lossless film drops out at {th_fringe:.3f} deg: R film {R_fringe:.3e}, "
      f"bare Si {R_bare_fringe:.3e}")
print("neglected effect: largest sampled change of R between edges; fall at Au angle")
for name, change, fall in effects:
    print(f" {name}: {change:.1e}; {fall:.4f}")
beam_mm, sample_mm = 0.1, 20.0
spill = np.degrees(np.arcsin(beam_mm / sample_mm))
print(f"footprint: {beam_mm} mm beam overfills {sample_mm} mm sample "
      f"below {spill:.3f} deg")
print("OK")
```

Output:

```
photon energy 8.05 keV, wave number 40.795 nm^-1
Au input: 19.3 g/cm3, 197.0 g/mol, 75.0 el/atom
Si input: 2.33 g/cm3, 28.1 g/mol, 14.0 el/atom
beta (no unit): Au 5.0e-06, Si 2.0e-07
delta (no unit): Au 4.708e-05, Si 7.437e-06
U: Au 0.15669, Si 0.02476 nm^-2
critical angles: Si 0.2210, Au 0.5560 deg
film thickness 2.0 nm; midway angle 0.3885 deg
midway q 0.2766, p 0.2275, kappa 0.2832 nm^-1
midway amplitude decay length 1/kappa 3.531 nm
midway (q+p)^2 0.2541 nm^-2, 4qp 0.2517 nm^-2
midway barrier term 0.0919 nm^-2
midway T: full 0.7274, thick-barrier formula 1.2580
theta/deg, kappa*d, T, R lossless; R absorbing; R bare Si; R thick Au
 0.2545 0.704 0.3814 0.6186 0.5221 0.1135 0.8972
 0.3047 0.662 0.5644 0.4356 0.3739 0.0340 0.8712
 0.3885 0.566 0.7274 0.2726 0.2398 0.0095 0.8147
 0.4722 0.418 0.8176 0.1824 0.1637 0.0038 0.7171
 0.5560 0.000 0.8729 0.1271 0.1160 0.0018 0.4118
midway with absorption: R 0.2398, T 0.6470, A 0.1132
R of absorbing film at Si critical angle 0.7683
angle where R = 1/2, deg:
 bare Si 0.2243
 film lossless 0.2834
 film absorbing 0.2602
 thick Au absorbing 0.5415
power of (theta-edge) in the initial fall of R, lossless:
 film at Au edge 1.000, thick Au 0.497, film at Si edge 0.499
d/nm, midway T lossless, fall of R from 0.9 to 1.1 Au angle (absorbing)
 2 7.274e-01 0.0517
 5 2.058e-01 0.1909
 10 1.346e-02 0.3866
 20 4.703e-05 0.5054
 50 1.965e-12 0.4974
 unbounded gold: fall 0.4944
lossless film drops out at 2.276 deg: R film 5.615e-06, bare Si 5.615e-06
neglected effect: largest sampled change of R between edges; fall at Au angle
 no absorption: 9.6e-02; 0.0593
 roughness 0.5 nm: 8.1e-03; 0.0540
 native oxide 1.5 nm: 3.5e-03; 0.0509
 small islands, half coverage, 4 nm: 5.2e-02; 0.0480
 divergence 0.02 deg FWHM: 2.9e-03; 0.0518
 p polarisation: 1.7e-05; 0.0517
footprint: 0.1 mm beam overfills 20.0 mm sample below 0.286 deg
OK
```
